# Amplitude and Phase After Muonium Converts to a Diamagnetic State: test program

```python
"""
Result under test: a muon spin precursor with signed precession frequency w_M
converts at rate lam to a diamagnetic state with signed frequency w_D.
The late transverse signal is r*exp(i*w_D*t), with
    r = lam/(lam - i*Delta),  Delta = w_M - w_D,
so |r| = lam/sqrt(lam^2 + Delta^2) and phase = arctan(Delta/lam).
For muonium r is a weighted sum over four lines; in low field and for
lam << w0 it becomes one half of the single-line factor.
Symbols: w0 hyperfine angular frequency, we and wm free electron and muon
precession speeds, x = (we + wm)/w0. Rates are in 1/us, frequencies in rad/us.
The signal is the muon expectation value of sigma_x + i sigma_y, field along z.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm


def value(name):
    return const.physical_constants[name][0]


mu_e = abs(value("electron mag. mom."))
mu_m = abs(value("muon mag. mom."))
mass_ratio = const.m_e / value("muon mass")

# Hyperfine splitting from the contact interaction in the 1s state. The
# omitted Breit, radiative and recoil terms lower it by about 0.02 %.
radius = value("Bohr radius") * (1 + mass_ratio)
density = 1 / (np.pi * radius**3)
w0 = 8 / 3 * const.mu_0 * mu_e * mu_m * density / const.hbar * 1e-6

# Same splitting from the fine-structure constant and Rydberg frequency.
g_product = abs(value("electron g factor") * value("muon g factor")) / 4
nu_fermi = (16 / 3 * const.alpha**2 * value("Rydberg constant times c in Hz")
            * mass_ratio / (1 + mass_ratio)**3 * g_product)
assert abs(w0 / (2 * np.pi * nu_fermi * 1e-6) - 1) < 1e-6


def speeds(field):
    """Free electron and muon precession speeds in rad/us, field in tesla."""
    return (2 * mu_e * field / const.hbar * 1e-6,
            2 * mu_m * field / const.hbar * 1e-6)


def one_line(lam, delta):
    return lam / (lam - 1j * delta)


def muonium_lines(field):
    """Derived weights and signed frequencies of the four transverse lines."""
    we, wm = speeds(field)
    x = (we + wm) / w0
    root = np.sqrt(1 + x**2)
    c2, s2 = (1 + x / root) / 2, (1 - x / root) / 2
    mean = (we - wm) / 2
    weights = np.array([c2, s2, s2, c2]) / 2
    freqs = np.array([mean - w0 * (root - 1) / 2,
                      mean + w0 * (root - 1) / 2,
                      mean + w0 * (root + 1) / 2,
                      mean - w0 * (root + 1) / 2])
    return weights, freqs


def four_line(lam, field):
    weights, freqs = muonium_lines(field)
    w_dia = -speeds(field)[1]
    return np.sum(weights * one_line(lam, freqs - w_dia))


SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)
I2 = np.eye(2, dtype=complex)


def commutator_generator(ham):
    one = np.eye(len(ham))
    return -1j * (np.kron(ham, one) - np.kron(one, ham.T))


def master_equation(lam, field):
    """Late diamagnetic signal, with the rotation at w_D removed."""
    we, wm = speeds(field)
    ham = w0 / 4 * sum(np.kron(s, s) for s in (SX, SY, SZ))
    ham = ham + we / 2 * np.kron(SZ, I2) - wm / 2 * np.kron(I2, SZ)
    trace_electron = np.zeros((4, 16))
    for e in range(2):
        for m in range(2):
            for n in range(2):
                trace_electron[2*m + n, 4*(2*e + m) + 2*e + n] = 1
    gen = np.zeros((20, 20), complex)
    gen[:16, :16] = commutator_generator(ham) - lam * np.eye(16)
    gen[16:, :16] = lam * trace_electron
    gen[16:, 16:] = commutator_generator(-wm / 2 * SZ)
    start = np.zeros(20, complex)
    start[:16] = np.kron(I2 / 2, (I2 + SX) / 2).ravel()
    t_end = 40 / lam
    rho = (expm(gen * t_end) @ start)[16:].reshape(2, 2)
    return np.trace(rho @ (SX + 1j * SY)) * np.exp(1j * wm * t_end)


# Single line: integrate the coupled rate equations, including early times.
for lam, w_m, w_d in [(2.0, 3.5, -0.7), (0.8, -2.0, 1.1), (5.0, 1.0, 0.4)]:
    delta = w_m - w_d
    times = np.array([0.2, 0.9, 2.5, 40.0])
    sol = solve_ivp(
        lambda t, p: [(1j*w_m - lam)*p[0], 1j*w_d*p[1] + lam*p[0]],
        (0, 40), np.array([1, 0], complex), t_eval=times,
        method="DOP853", rtol=1e-10, atol=1e-12)
    decay = np.exp(-(lam - 1j * delta) * times)
    derived = (np.exp(1j * w_d * times) * (lam - 1j * delta * decay)
               / (lam - 1j * delta))
    assert np.max(abs(sol.y.sum(axis=0) - derived)) < 1e-7
    late = sol.y[1, -1] * np.exp(-1j * w_d * 40)
    assert abs(abs(late) - lam / np.hypot(lam, delta)) < 1e-7
    assert abs(np.angle(late) - np.arctan(delta / lam)) < 1e-7

# Worked example and random conversion times of individual muons.
field, lam = 1e-3, 100.0
we, wm = speeds(field)
x = (we + wm) / w0
w_mu, w_dia = (we - wm) / 2, -wm
delta = w_mu - w_dia
factor = one_line(lam, delta)
n_muons = 400000
t_conv = np.random.default_rng(7).exponential(1 / lam, n_muons)
t_obs = 1.0
assert t_conv.max() < t_obs
angles = w_mu * t_conv + w_dia * (t_obs - t_conv)
sampled = np.mean(np.exp(1j * (angles - w_dia * t_obs)))
assert abs(sampled - factor) < 5 / np.sqrt(n_muons)

# Four-line law against the density-matrix evolution, low to higher field.
for b_test, lam_test in [(1e-3, 100.0), (0.02, 500.0),
                         (0.15, 2000.0), (0.4, 30000.0)]:
    gap = abs(master_equation(lam_test, b_test) - four_line(lam_test, b_test))
    assert gap < 1e-7

# Low-field law, and the need for signed frequencies in the mismatch.
full = master_equation(lam, field)
unsigned = one_line(lam, abs(w_mu) - abs(w_dia)) / 2
assert abs(full - factor / 2) < 1e-4
assert abs(abs(full) - abs(unsigned)) > 1e-3

weights, freqs = muonium_lines(field)
print(f"Magnetic field: {field*1e3:.1f} mT")
print(f"Hyperfine angular frequency w0, contact term: {w0:.1f} rad/us")
print(f"Electron precession speed we: {we:.3f} rad/us")
print(f"Muon precession speed wm: {wm:.4f} rad/us")
print(f"Field parameter x: {x:.6f} (no unit)")
for k in range(4):
    print(f"Line {k+1}: weight {weights[k]:.5f}, "
          f"signed frequency {freqs[k]:.3f} rad/us")
print(f"Mean triplet frequency w_M: {w_mu:.3f} rad/us")
print(f"Diamagnetic frequency w_D: {w_dia:.4f} rad/us")
print(f"Signed mismatch Delta: {delta:.3f} rad/us")
print(f"Conversion rate lam: {lam:.1f} 1/us")
print(f"Single-line amplitude factor: {abs(factor):.5f} (no unit)")
print(f"Single-line phase: {np.degrees(np.angle(factor)):.3f} deg")
print(f"Sampled muons: {n_muons}")
print(f"Sampled amplitude factor: {abs(sampled):.5f} (no unit)")
print(f"Sampled phase: {np.degrees(np.angle(sampled)):.3f} deg")
print(f"Half of single-line factor: {abs(factor)/2:.5f} (no unit)")
print(f"Master-equation amplitude: {abs(full):.5f} (no unit)")
print(f"Master-equation phase: {np.degrees(np.angle(full)):.3f} deg")
print(f"Amplitude for mismatch |w_M|-|w_D|: {abs(unsigned):.5f} (no unit)")
print(f"Surviving muonium at 0.1 us: {np.exp(-lam*0.1):.2e} (fraction)")

print("Table: rate (1/us); master-equation amplitude, phase (deg);")
print("  half single-line amplitude, phase (deg); with hyperfine term, same")
for rate in [10.0, 100.0, 1000.0, 1e4, 1e5]:
    exact = master_equation(rate, field)
    half = one_line(rate, delta) / 2
    extended = half + rate**2 / (rate**2 + w0**2) / 2
    assert abs(exact - four_line(rate, field)) < 1e-7
    # Neglected terms are of first order in the field parameter x.
    assert abs(exact - extended) < x
    if rate <= 100:
        assert abs(exact - half) < 1e-4
    if rate >= 1e5:
        assert abs(exact) > 0.9 and abs(half) < 0.51
    cells = [f"{abs(z):.5f} {np.degrees(np.angle(z)):.3f}"
             for z in (exact, half, extended)]
    print(f"  {rate:.0f}; " + "; ".join(cells))

print("all good")
```

It prints:

```
Magnetic field: 1.0 mT
Hyperfine angular frequency w0, contact term: 28049.4 rad/us
Electron precession speed we: 176.086 rad/us
Muon precession speed wm: 0.8516 rad/us
Field parameter x: 0.006308 (no unit)
Line 1: weight 0.25158, signed frequency 87.338 rad/us
Line 2: weight 0.24842, signed frequency 87.896 rad/us
Line 3: weight 0.24842, signed frequency 28137.309 rad/us
Line 4: weight 0.25158, signed frequency -27962.075 rad/us
Mean triplet frequency w_M: 87.617 rad/us
Diamagnetic frequency w_D: -0.8516 rad/us
Signed mismatch Delta: 88.469 rad/us
Conversion rate lam: 100.0 1/us
Single-line amplitude factor: 0.74897 (no unit)
Single-line phase: 41.499 deg
Sampled muons: 400000
Sampled amplitude factor: 0.74958 (no unit)
Sampled phase: 41.491 deg
Half of single-line factor: 0.37448 (no unit)
Master-equation amplitude: 0.37448 (no unit)
Master-equation phase: 41.495 deg
Amplitude for mismatch |w_M|-|w_D|: 0.37766 (no unit)
Surviving muonium at 0.1 us: 4.54e-05 (fraction)
Table: rate (1/us); master-equation amplitude, phase (deg);
  half single-line amplitude, phase (deg); with hyperfine term, same
  10; 0.05616 83.550; 0.05616 83.551; 0.05616 83.551
  100; 0.37448 41.495; 0.37448 41.499; 0.37449 41.498
  1000; 0.49867 5.030; 0.49805 5.056; 0.49869 5.049
  10000; 0.55636 0.313; 0.49998 0.507; 0.55636 0.456
  100000; 0.96353 -0.002; 0.50000 0.051; 0.96353 0.026
all good
```
